# Oxygen displacement in an enclosure with a fixed exhaust flow

An enclosure full of air is connected to an exhaust that draws a fixed volume of gas per unit time. At time $t=0$ an inert gas starts to escape inside it. We derive the oxygen fraction as a function of time from two balances, one for all molecules and one for oxygen, and apply the result to carbon dioxide leaking into the enclosure of a supercritical drying tool. At each **Predict** prompt, write down an answer before reading on.

## Premises and notation

| Symbol | Meaning |
|---|---|
| $V$ | free gas volume of the enclosure |
| $R$ | volume flow of the released gas |
| $E$ | volume flow drawn by the exhaust |
| $Q_{\mathrm{in}}$ | make-up air entering through the openings |
| $Q_{\mathrm{out}}$ | gas leaving through the openings |
| $x$ | mole fraction of oxygen in the enclosure |
| $x_a$ | mole fraction of oxygen in room air |
| $y$ | mole fraction of released gas in the enclosure |

All flows are non-negative, and their names give their directions. The results hold under six premises.

1. **Constant state.** The volume $V$ is fixed. The gas is an ideal mixture at the constant temperature $T$ and pressure $p$ of the room. The pressure difference that drives gas through the openings is set to zero in the gas law. Every volume flow is stated at this $T$ and $p$.
2. **Perfect mixing.** The composition is uniform, so each outgoing stream has the composition of the enclosure.
3. **Inert release.** The source delivers oxygen-free gas at temperature $T$ and at a constant rate $R>0$ while it is on. No species reacts, condenses or adsorbs.
4. **Fixed exhaust.** The flow $E>0$ is constant and independent of the composition.
5. **Passive openings.** The openings to the room pass whatever flow keeps the pressure constant. They carry gas in one direction at a time, with no counterflow and no exchange by diffusion.
6. **Unchanging room air.** Room air has the given oxygen fraction $x_a$ = 0.209 and contains none of the released gas; gas that leaves the enclosure does not return. The enclosure starts full of room air, so $x(0)=x_a$ and $y(0)=0$.

## Step 1. Count all the molecules

> **Predict.** The source adds molecules to the enclosure. Does the total number inside rise?

It does not. By the ideal gas law the number density is

$$n=\frac{p}{k_BT},$$

where $k_B$ is the Boltzmann constant. This density does not depend on the composition, so premise 1 fixes the total number of molecules at $nV$. Each molecule that enters is matched by one that leaves.

A volume flow $q$ carries $nq$ molecules per unit time. A leak of mass flow $\dot m$, made of molecules of mass $m$, delivers $\dot m/m$ molecules per unit time. Setting this equal to $nR$ gives

$$R=\frac{\dot m}{mn}=\frac{\dot m\,k_BT}{mp}. \tag{1}$$

Thus $R$ measures the gas after it has expanded to the conditions of the enclosure, whatever its density in the vessel from which it came.

Two streams enter, the release and the make-up air. Two streams leave, the exhaust and the outflow through the openings. The total balance is

$$\frac{d(nV)}{dt}=n\,(R+Q_{\mathrm{in}}-E-Q_{\mathrm{out}})=0,$$

and division by $n$ leaves

$$Q_{\mathrm{in}}-Q_{\mathrm{out}}=E-R. \tag{2}$$

## Step 2. Find the direction of flow in the openings

> **Predict.** Equation (2) has two unknowns. Which premise supplies a second condition, and what happens to the make-up air as $R$ grows toward $E$?

Premise 5 says that at least one of $Q_{\mathrm{in}}$ and $Q_{\mathrm{out}}$ is zero. Neither can be negative, so the sign of $E-R$ decides which one vanishes:

$$\begin{aligned}
R<E:&\quad Q_{\mathrm{in}}=E-R, & Q_{\mathrm{out}}&=0,\\
R\ge E:&\quad Q_{\mathrm{in}}=0, & Q_{\mathrm{out}}&=R-E.
\end{aligned} \tag{3}$$

Each unit of released gas takes the place of one unit of make-up air, until at $R=E$ no make-up air is left. Beyond that point the exhaust cannot take the whole flow, and the surplus passes into the room.

Define the throughput $Q$ as the total flow leaving the enclosure. By equation (2) it equals the total flow entering, and by equation (3) it is the larger of $E$ and $R$:

$$Q=E+Q_{\mathrm{out}}=R+Q_{\mathrm{in}}=\max(E,R). \tag{4}$$

## Step 3. Count the oxygen

> **Predict.** Which of the four streams carry oxygen, and at what mole fraction?

The release carries none, by premise 3. The make-up air carries the fraction $x_a$, by premise 6. The exhaust and the outflow both carry the current fraction $x$, by premise 2. The enclosure holds $nVx$ oxygen molecules and no reaction consumes them, so

$$\frac{d(nVx)}{dt}=n\,x_aQ_{\mathrm{in}}-n\,xE-n\,xQ_{\mathrm{out}}.$$

Since $n$ and $V$ are constant, we can take them outside the derivative and cancel $n$. With equation (4),

$$V\frac{dx}{dt}=x_aQ_{\mathrm{in}}-Qx. \tag{5}$$

This is a linear equation of first order with constant coefficients. Equation (3) gives two sets of coefficients, which we take in turn.

## Step 4. Solve for a release smaller than the exhaust

For $R<E$ we have $Q_{\mathrm{in}}=E-R$ and $Q=E$, so equation (5) becomes

$$V\frac{dx}{dt}=x_a(E-R)-Ex. \tag{6}$$

> **Predict.** Is the steady oxygen fraction $x_aE/(E+R)$ or $x_a(1-R/E)$? Is the rate of approach $R/V$, $(E-R)/V$ or $E/V$?

The steady value $x_\infty$ makes the right side of equation (6) vanish:

$$x_\infty=x_a\left(1-\frac RE\right). \tag{7}$$

The other candidate would need an air inflow $E$ and a total outflow $E+R$, which contradicts equation (3). With the exhaust fixed, the air inflow is $E-R$, and air makes up the share $(E-R)/E$ of all that enters.

To find the approach, put $u=x-x_\infty$. Because $x_a(E-R)=Ex_\infty$, equation (6) reads $V\,du/dt=-Eu$. Multiplying by the integrating factor $e^{Et/V}$ gives

$$\frac{d}{dt}\left(u\,e^{Et/V}\right)=\left(\frac{du}{dt}+\frac EV\,u\right)e^{Et/V}=0.$$

The product $u\,e^{Et/V}$ therefore keeps its initial value, $u(0)=x_a-x_\infty=x_aR/E$. This determines the solution uniquely:

$$\boxed{x(t)=x_a\left(1-\frac RE\right)+x_a\frac RE\,e^{-Et/V}\qquad(R<E).} \tag{8}$$

The oxygen fraction falls toward $x_\infty$ at the rate $E/V$, that is, with the time constant $V/E$. The release rate sets the depth of the fall and does not enter the time constant. The volume sets the time constant and does not enter the steady value. A larger enclosure thus delays the fall without changing its end point.

## Step 5. Solve for a release that matches or exceeds the exhaust

> **Predict.** For $R>E$, equation (7) would give a negative oxygen fraction. Which step no longer applies, and what replaces the rate $E/V$?

Equation (7) used $Q_{\mathrm{in}}=E-R$, the first line of equation (3). For $R\ge E$ the second line applies. No make-up air enters, and oxygen leaves by two routes:

$$V\frac{dx}{dt}=-Ex-(R-E)\,x=-Rx.$$

The exhaust flow has cancelled. The integrating factor is now $e^{Rt/V}$, the product $x\,e^{Rt/V}$ is constant, and the initial condition gives

$$\boxed{x(t)=x_a\,e^{-Rt/V}\qquad(R\ge E).} \tag{9}$$

With no oxygen supply, the fraction decays toward zero at the rate $R/V$. In this regime the exhaust determines how the outgoing gas divides between duct and room, while the release determines the total.

The two solutions join continuously. Setting $R=E$ in equation (8) removes its constant term and leaves $x_ae^{-Rt/V}$, which is equation (9).

## Step 6. Follow the released gas

> **Predict.** If the released gas comes to make up one tenth of the mixture, does the oxygen fraction fall by one tenth of the mixture or by one tenth of its own initial value?

The released gas enters with the flow $R$ and leaves at the fraction $y$ in the throughput $Q$. The counting of Step 3 gives

$$V\frac{dy}{dt}=R-Qy. \tag{10}$$

The steady value is $R/Q$. The method of Step 4, with $y(0)=0$, yields

$$y(t)=\frac RQ\left(1-e^{-Qt/V}\right). \tag{11}$$

To connect $y$ with $x$, form the difference $w=x-x_a(1-y)$. Equations (5) and (10), with $Q_{\mathrm{in}}+R=Q$, give

$$V\frac{dw}{dt}=x_a(Q_{\mathrm{in}}+R)-Qx-x_aQy=-Qw.$$

Since $w(0)=0$, the solution is $w=0$ at all later times. Hence

$$x=x_a(1-y). \tag{12}$$

The oxygen falls by one tenth of its own initial value. The mixture consists of a share $y$ of released gas and a share $1-y$ of air, and oxygen keeps its fraction $x_a$ of that air. Read in reverse, equation (12) turns an oxygen reading into the fraction of released gas, $y=1-x/x_a$.

Equations (11) and (12) also combine both regimes in one formula:

$$x(t)=x_a\left[1-\frac RQ\left(1-e^{-Qt/V}\right)\right],\qquad Q=\max(E,R). \tag{13}$$

Putting $Q=E$ returns equation (8), and putting $Q=R$ returns equation (9).

## Step 7. See what the exhaust changes

> **Predict.** Does a stronger exhaust reduce the initial rate at which oxygen falls?

Differentiating equation (13) gives

$$\frac{dx}{dt}=-\frac{x_aR}{V}\,e^{-Qt/V}.$$

At $t=0$ the slope is $-x_aR/V$, whatever the exhaust flow. At that instant the outgoing gas is still pure air, so the exhaust removes none of the released gas.

Its effect at later times is seen by writing equation (11) as an integral over the age $s$ of the released gas:

$$y(t)=\frac RV\int_0^t e^{-Qs/V}\,ds. \tag{14}$$

For each $s>0$ the integrand decreases as $Q$ increases, so a larger throughput gives less released gas and more oxygen at every $t>0$. But $Q=\max(E,R)$ does not change while $E$ is raised from a small value up to $R$. Extra exhaust begins to raise the oxygen curve when $E$ exceeds $R$.

## Step 8. Find the time to an alarm set point

Let an oxygen monitor have the set point $x_s$, with $0<x_s<x_a$. By equation (12) the corresponding fraction of released gas is

$$y_s=1-\frac{x_s}{x_a}.$$

> **Predict.** Is the condition $E>R$ enough to keep the oxygen above the set point during a sustained release?

It is not. By equation (11), $y$ rises monotonically toward $R/Q$ without reaching it at a finite time. It therefore crosses $y_s$ if and only if $R/Q>y_s$. For $R\ge E$ this condition is met, since $R/Q=1$. For $R<E$ it reads $R/E>y_s$. To stay above the set point for a release of any duration, the exhaust must satisfy

$$E\ge E_{\min}=\frac{R}{y_s}=\frac{x_a}{x_a-x_s}\,R. \tag{15}$$

Because $y_s<1$, this flow is larger than $R$.

When $E<E_{\min}$, put $y=y_s$ in equation (11). Then $e^{-Qt/V}=1-Qy_s/R$, and taking the logarithm gives the crossing time

$$t_s=-\frac VQ\ln\left(1-\frac{Qy_s}{R}\right). \tag{16}$$

For $R\ge E$ this reduces to $t_s=(V/R)\ln(x_a/x_s)$.

## Step 9. Let the source run out

Suppose the source holds a mass $M$ and empties at the constant rate $\dot m$. At the conditions of the enclosure this inventory has the volume $V_g$, and the release lasts a time $t_1$:

$$V_g=\frac{Mk_BT}{mp},\qquad t_1=\frac{M}{\dot m}=\frac{V_g}{R}.$$

The solutions found so far hold up to $t_1$, and equation (16) applies if it gives $t_s\le t_1$.

> **Predict.** For a fixed inventory, does a faster and faster leak drive the oxygen fraction at the end of the release toward zero?

Set $t=t_1$ in equation (14) and change the variable to the released volume $v=Rs$:

$$y_1=\frac1V\int_0^{V_g}\exp\left(-\frac QR\,\frac vV\right)dv=\frac RQ\left[1-\exp\left(-\frac{QV_g}{RV}\right)\right]. \tag{17}$$

The leak rate enters through the ratio $Q/R=\max(E/R,1)$. As $R$ increases, this ratio decreases until it reaches 1 at $R=E$, and then it stays there. So $y_1$ first grows with $R$ and then becomes constant. The oxygen fraction at the end of the release, $x_1=x_a(1-y_1)$, obeys

$$x_1\ge x_a\,e^{-V_g/V}, \tag{18}$$

with equality for $R\ge E$. The answer is no: the ratio of inventory to enclosure volume sets a floor.

After $t_1$ the release is zero, so $Q_{\mathrm{in}}=Q=E$. Equation (10) becomes $V\,dy/dt=-Ey$, and the argument for equation (12) still holds. Therefore

$$y=y_1\,e^{-E(t-t_1)/V},\qquad x=x_a(1-y).$$

The oxygen now rises, which shows that $x_1$ is the minimum of the whole event. If $y_1>y_s$, it returns to the set point after a further time

$$t_{\mathrm{rec}}=\frac VE\ln\frac{y_1}{y_s}. \tag{19}$$

## Step 10. Find how much reaches the room

> **Predict.** For $R>E$, what share of the released gas escapes through the openings? Is it $1-E/R$ of the inventory?

It is less, because part of the inventory is still inside when the release ends. The outflow $R-E$ carries released gas at the fraction $y=1-e^{-Rt/V}$. The volume of released gas that enters the room is

$$V_{\mathrm{room}}=(R-E)\int_0^{t_1}\left(1-e^{-Rt/V}\right)dt=(R-E)\left(t_1-\frac VR\,y_1\right).$$

Using $Rt_1=V_g$ gives

$$V_{\mathrm{room}}=\left(1-\frac ER\right)\left(V_g-Vy_1\right). \tag{20}$$

The second factor is the released gas that has left the enclosure by $t_1$, and the first is the share of it that took the openings. The remainder $Vy_1$ leaves later through the exhaust, since the openings then carry air inward. For $R\le E$ there is no outflow through the openings and $V_{\mathrm{room}}=0$.

## Numerical illustration: carbon dioxide in a drying tool enclosure

Take a model enclosure around a supercritical drying vessel, with an assumed free volume of 2 m³ and an assumed exhaust flow of 0.05 m³/s. The vessel and its lines release an assumed inventory of 5 kg of carbon dioxide. We compare a slow leak at an assumed constant 0.02 kg/s with a fast leak at an assumed constant 0.2 kg/s. The given conditions are $T$ = 300 K and $p$ = 100 kPa, the molecular mass is 44 amu, and the given set point is $x_s$ = 0.195. The results are those of this model under premises 1 to 6.

The density of the expanded carbon dioxide is $mp/(k_BT)$ = 1.76 kg/m³, so the inventory occupies $V_g$ = 2.83 m³. At the set point, carbon dioxide makes up $y_s$ = 6.70 % of the mixture.

> **Predict.** By equation (1), the release equals the exhaust flow at a mass flow of 0.0882 kg/s. Which solution applies to each leak, and which leak sends gas into the room?

The slow leak lies below this mass flow and follows equation (8). The fast leak lies above it, follows equation (9) and sends gas into the room.

| Quantity | Slow leak | Fast leak |
|---|---|---|
| Release $R$, equation (1), in m³/s | 0.0113 | 0.113 |
| Ratio $R/E$ | 0.227 | 2.27 |
| Time constant $V/Q$, in s | 40 | 17.6 |
| Oxygen limit for a sustained release, in % | 16.16 | 0 |
| Time to set point, equation (16), in s | 14.0 | 1.22 |
| Duration $t_1$, in s | 250 | 25 |
| Peak carbon dioxide, equation (17), in % | 22.6 | 75.8 |
| Minimum oxygen $x_1$, in % | 16.17 | 5.07 |
| Recovery time, equation (19), in s | 48.7 | 97.0 |
| Carbon dioxide into the room, in m³ | 0 | 0.737 |

Both leaks take the oxygen below the set point. The slow leak does so although it is less than a quarter of the exhaust flow; by equation (15), staying above the set point during a sustained leak of that size takes $E_{\min}$ = 0.169 m³/s. The fast leak reaches the floor of equation (18) and, by equation (20), puts 1.30 kg of carbon dioxide into the room.

> **Predict.** Double the exhaust flow to 0.100 m³/s. Which of the two oxygen minima changes?

For the slow leak the throughput doubles, and the minimum rises to 18.53 %, still below the set point. For the fast leak $R$ still exceeds $E$, so the throughput is unchanged and the oxygen follows the same curve down to 5.07 %. In that case the added exhaust halves the recovery time, to 48.5 s, and reduces the carbon dioxide entering the room from 0.737 m³ to 0.156 m³.